Emission time at the maximum of a two-point DLTS signal

**Problem**

An n-type GaN Schottky diode contains one kind of electron trap. A filling pulse loads the traps. The reverse bias is then restored at t = 0, and the capacitance recovers as the trapped electrons are emitted. The capacitance is sampled at t₁ = 1 ms and t₂ = 10 ms, and the difference

S = C(t₂) − C(t₁)

is recorded while the temperature T is slowly varied. This is two-point deep-level transient spectroscopy (DLTS).

(a) Find the emission time τ at which S is largest. State the assumptions, show that there is one maximum, and find its height and sharpness.

(b) Find the temperature of the maximum and the relative capacitance signal for these rough typical parameters: trap depth E = 0.60 eV below the conduction band, capture cross-section σ = 2.0×10⁻¹⁵ cm², electron mass m = 0.20 free-electron masses, relative permittivity 9.5, doping N_D = 1.0×10¹⁶ cm⁻³, trap density N_T = 2.0×10¹⁴ cm⁻³, built-in voltage 1.0 V, reverse bias 5.0 V, and a filling pulse to zero bias.

(c) Determine how far the answer moves when the assumptions of (a) fail, including the case of drain-current transients in current collapse.

**Solution**

**(a) The maximum**

Suppose that each filled trap has the same constant emission probability 1/τ per unit time, and that recapture is negligible. The density n of trapped electrons then obeys

dn/dt = −n/τ, so n(t) = n(0) exp(−t/τ).

For dilute traps the capacitance deficit is proportional to n. With final value C∞ and amplitude A > 0,

C(t) = C∞ − A exp(−t/τ).

The deficit is positive because trapped electrons cancel part of the positive donor charge. The depletion layer must then be wider to support the same voltage, which lowers the capacitance. In the difference C∞ cancels:

S = A [exp(−t₁/τ) − exp(−t₂/τ)].

With the opposite order of subtraction the maximum becomes a minimum at the same τ.

Assume further that temperature changes τ but leaves A fixed. Since τ varies monotonically with temperature, S may be maximised over τ instead of T. Define

a = t₁/τ, b = t₂/τ, u = ln τ.

Because a and b are proportional to 1/τ, da/du = −a and db/du = −b. Therefore

dS/du = A [a exp(−a) − b exp(−b)].

Taking out the positive factor A a exp(−b) gives

dS/du = A a exp(−b) [exp(b − a) − b/a].

Here b/a = t₂/t₁ is constant, while exp(b − a) = exp[(t₂ − t₁)/τ] falls steadily from infinity to 1 as τ grows. Since t₂/t₁ > 1, the bracket changes sign once, from plus to minus. There is thus one stationary point, and it is a maximum. It lies where

(t₂ − t₁)/τ = ln(t₂/t₁),

so that

τ_m = (t₂ − t₁)/ln(t₂/t₁).

For the given times,

τ_m = (10 − 1) ms / 2.3026 = 3.909 ms.

The emission time at the maximum is about 3.9 ms, or an emission rate of about 256 s⁻¹. Neither the trap depth nor the cross-section has entered. They decide at what temperature this emission time is reached.

The maximum is a compromise. If τ is much shorter than t₁, the transient is over before the first sample. If τ is much longer than t₂, it has hardly begun at the second. In both cases the two samples are nearly equal.

For the height, let r = t₂/t₁. At the maximum a = ln r/(r − 1) and b = ra, hence

exp(−b) = r^(−r/(r−1)), exp(−a) = r exp(−b).

The second relation is the condition exp(b − a) = r. Subtraction gives

S_m/A = (r − 1) r^(−r/(r−1)).

For r = 10 this is 0.6968, so the two samples capture about 70 % of the whole transient.

Two limits show what the choice of times does. As r → 1, ln r ≈ r − 1, so τ_m → t₁ and S_m/A ≈ (r − 1)/e: closely spaced samples measure a slope, and the signal is small. As r → ∞, τ_m ≈ t₂/ln r, which lies far above t₁ and far below t₂, and S_m/A → 1.

For the sharpness, differentiate once more:

d²S/du² = A [(a² − a) exp(−a) − (b² − b) exp(−b)].

At the maximum a exp(−a) and b exp(−b) have a common value P. Hence

d²S/du² = A P [(a − 1) − (b − 1)] = −A P (b − a).

The signal itself is

S_m = A P (1/a − 1/b) = A P (b − a)/(ab).

Dividing the two results,

d²S/du² = −ab S_m.

For a small logarithmic displacement δ = ln(τ/τ_m), therefore,

S ≈ S_m (1 − ab δ²/2).

Here a = 0.2558 and b = 2.5584, so ab = 0.6546. As an example, take the geometric mean of the sampling times, √(t₁t₂) = 3.162 ms. It has δ = ln(3.162/3.909) = −0.212, and the expansion predicts a loss of 0.6546 × 0.212²/2 = 1.5 %. The full expression gives 1.47 %. The peak is flat: a change of about 20 % in emission time costs less than 2 % of the signal, so noise in S easily displaces the apparent maximum.

**(b) Temperature and size of the signal**

The emission rate follows from detailed balance. In equilibrium let f be the probability that a trap is filled. Emission from filled traps balances capture by empty ones:

f/τ = σ v n_c (1 − f).

Here v = √(3kT/m) is the thermal speed. For a nondegenerate semiconductor with Fermi energy E_F and band edge E_C, the free-electron density is

n_c = N_C exp[−(E_C − E_F)/kT], N_C = 2 [mkT/(2πħ²)]^(3/2).

With equal degeneracy of filled and empty states, (1 − f)/f = exp[(E_T − E_F)/kT], where E_T = E_C − E is the trap level. Multiplying the factors removes E_F:

1/τ = σ v N_C exp(−E/kT).

Setting τ = τ_m and solving numerically for T gives 344.4 K. At this temperature kT = 0.02968 eV, v = 2.798×10⁷ cm/s and N_C = 2.760×10¹⁸ cm⁻³. As a check,

1/τ = (2.0×10⁻¹⁵)(2.798×10⁷)(2.760×10¹⁸) exp(−0.60/0.02968) s⁻¹ ≈ 256 s⁻¹,

as required.

For constant σ the prefactor is proportional to T², because v ∝ T^(1/2) and N_C ∝ T^(3/2). Thus

d ln τ/dT = −(E/kT + 2)/T = −(20.2 + 2)/(344.4 K) = −6.45 % per K.

Under the assumptions of (a) the maximum gives the emission time τ_m, but if the trap temperature is misread by 1 K, the true emission time at the recorded temperature differs from τ_m by about 6 %.

The capacitance amplitude follows from electrostatics. Let x be the depth below the metal, W the depletion width, V the total voltage across the layer and ε the permittivity. If the net positive charge density is qρ(x), the field magnitude at x is (q/ε) times the integral of ρ from x to W. Integrating this field over the layer and exchanging the order of integration gives

V = (q/ε) ∫₀^W x ρ(x) dx.

Without traps ρ = N_D, so W = √(2εV/(qN_D)). This is 794 nm at V = 6.0 V and 324 nm during the pulse, when V = 1.0 V.

The trap level crosses the Fermi level at a distance λ inside the depletion edge. There the band bending, q²N_Dλ²/(2ε), equals the height of the Fermi level above the trap level in the neutral layer:

q²N_Dλ²/(2ε) = E − kT ln(N_C/N_D).

This gives λ = 213 nm. Take each boundary as sharp, and the pulse as long enough (several milliseconds) for traps at the shallow edge to reach equilibrium. The pulse then fills traps deeper than x₁ = 324 − 213 = 111 nm. Under reverse bias they empty down to x₂ = 794 − 213 ≈ 580 nm, the last digit reflecting rounding of the widths.

Filling the traps between x₁ and x₂ removes positive charge. At fixed V and to first order in N_T/N_D, the gain at the depletion edge must balance this loss:

N_D W δW = N_T (x₂² − x₁²)/2.

Since C is proportional to 1/W, |δC|/C = δW/W, and

A/C = (N_T/2N_D)(x₂² − x₁²)/W² = 0.01 × (580² − 111²)/794² ≈ 0.51 %.

Numerical integration of Poisson's equation with the same sharp boundaries, including the traps beyond x₂ that stay filled, gives 0.517 %, against 0.515 % from the formula with unrounded depths. The peak signal is

S_m/C = 0.6968 × 0.515 % = 0.36 %.

The third digit of A/C depends on the sharp boundaries. With the Boltzmann electron tail and smooth trap occupancy, A/C rises to about 0.53 %, while the peak signal, which recapture near x₂ slightly reduces, stays at 0.36 %.

**(c) When the assumptions fail**

**Amplitude that changes with temperature.** As T rises, kT ln(N_C/N_D) increases and λ shrinks. Factoring the difference of squares,

x₂² − x₁² = (W − W_p)(W + W_p − 2λ),

where W_p is the width during the pulse. With both widths held fixed, A grows with T and hence falls with τ. Near the old maximum,

ln S = constant + ln A − ab δ²/2.

Setting the derivative with respect to δ to zero gives

δ = (d ln A/d ln τ)/(ab) = −0.0104.

The maximum moves to 3.87 ms, 1 % below τ_m. Direct maximisation gives the same shift. This is the effect of A alone. With smooth boundaries and the barrier height, not the built-in voltage, held fixed, the shift is about 1.5 %. Recapture from the electron tail near x₂ speeds the decay there and moves the maximum the other way, by about 3 %, so that at fixed built-in voltage the two effects together put it near 3.97 ms.

**Denser traps.** Suppose that the traps are acceptor-like, neutral when empty and negative when filled, and that they are uniformly filled across the whole depletion layer. Then W² ∝ 1/(N_D − n) at fixed voltage, and

C ∝ √[1 − (N_T/N_D) exp(−t/τ)].

In this geometry the maximum lies at 3.92 ms for N_T/N_D = 0.02 and at 4.34 ms for N_T/N_D = 0.50, the latter 11 % above τ_m. The direction of the shift follows from expanding the root. The first correction decays as exp(−2t/τ), and its own two-point signal peaks when τ/2 = τ_m, that is, at τ = 2τ_m. It pulls the total maximum upwards.

**Current collapse and stretched decay.** After a transistor has been stressed in the off state, trapped electrons can reduce its drain current, which recovers as they leave. If the missing current is proportional to the trapped charge and decays with one rate, the result of (a) applies with current in place of capacitance. A spread of rates is often described instead by exp[−(t/τ)^β], with 0 < β < 1. Put θ₁ = (t₁/τ)^β and θ₂ = (t₂/τ)^β. At fixed β, dθ/du = −βθ for each, so the stationary condition is

θ₁ exp(−θ₁) = θ₂ exp(−θ₂).

Taking logarithms gives θ₂ − θ₁ = β ln(t₂/t₁), and hence

τ^β = (t₂^β − t₁^β)/[β ln(t₂/t₁)].

For β = 0.7 and times in ms,

τ = [(5.012 − 1)/(0.7 × 2.3026)]^(1/0.7) ms ≈ 3.68 ms,

which is 6 % below τ_m. This τ is the parameter of the stretched decay, not the emission time of a single trap.

**Tunnelling.** The largest field in the diode is 2V/W = 0.151 MV/cm, and the emptied region spans 0.041 to 0.130 MV/cm. First let the trap be acceptor-like, neutral when empty, so that the departing electron feels no Coulomb attraction. An electron thermally raised to an energy zkT below the band edge can tunnel through a triangular barrier. In a field F the semiclassical exponent is

(2/ħ) ∫₀^L √[2m(zkT − qFs)] ds = K z^(3/2),

with L = zkT/(qF) and

K = 4√(2m) (kT)^(3/2)/(3ħqF).

Relative to the band edge, the thermal weight of this energy is exp(z). Energies above the edge, with unit transmission, contribute ∫ exp(z) dz = 1 over negative z. The emission rate is therefore multiplied by

1 + ∫₀^(E/kT) exp(z − K z^(3/2)) dz.

In the emptied region at 344.4 K this factor runs from 1.50 to 2.67. Summing the signals from all depths, each weighted by x because charge at x changes the capacitance in that proportion, moves the peak to 334.5 K. At that temperature the low-field emission time is 7.5 ms. Reading it as 3.9 ms makes it too short by a factor of about 1.9. This one-dimensional estimate is much too large, for two reasons. It gives every escaping electron the full field along its path, and averaging over directions of escape alone reduces the factor 1.9 to about 1.24. It also uses the semiclassical transmission where the exponent is of order one or less, and there the transmission is not valid. The exact band states in a uniform field, weighted thermally, multiply the rate by exp[(ħqF)²/(24m(kT)³)], only 1.01 to 1.11 here, which moves the peak to 343.8 K and makes the error about 4 %. Lattice relaxation at the trap can enlarge the exponent; an eightfold larger exponent gives a factor of about 1.36.

**Coulomb barrier lowering.** A donor-like trap is positive when empty. Along the field the electron's potential energy is −q²/(4πεs) − qFs at distance s from the trap. Its top lies where the two terms are equal, at s² = q/(4πεF), and is lower than the zero-field barrier by

ΔE = √(q³F/(πε)).

This is 0.096 eV at the largest field. With the rate multiplied by exp(ΔE/kT) at each depth, the peak falls to 309.3 K, where the low-field emission time is 48 ms, about twelve times τ_m. The estimate applies the lowering along the field to all directions of escape, which overstates the effect considerably: averaging over directions, with no lowering against the field, puts the peak at about 327 K, where the low-field time is 13 ms, about three times τ_m. It also leaves out tunnelling, which acts the other way but more weakly here. It is therefore a measure of sensitivity and not a prediction.

**The model beside real devices.** Doping near 10¹⁶ cm⁻³ is representative of GaN power-device drift layers, and electron traps roughly 0.6 eV deep are familiar in n-type GaN. Trap densities and cross-sections vary widely between samples. The largest field is 5 % of a rough breakdown field of 3 MV/cm, and N_D/N_C = 0.0036 justifies nondegenerate statistics. A mass 10 % larger lowers the peak by 1.5 K. Capture in the neutral layer takes about 1.8 ns, so a much longer pulse fills the traps there, though filling is slower in the thin electron tail at the depletion edge. The assumption most damaged by the example's own numbers is, for a donor-like trap, that of a field-independent rate: τ_m remains the condition for a single exponential, but the inferred low-field time comes out about three times too short. For a neutral trap, tunnelling shortens it by a few per cent to a few tens of per cent; the low end is comparable in size to the shift from recapture. In transistors, higher fields near the gate edge and self-heating call for particular care. The numerical output lists the values of the sharp-boundary, one-dimensional models.

Calculated quantities

```
Sampling times: 1 and 10 ms
Logarithm of time ratio: 2.3026
Emission time at maximum: 3.909 ms
Emission rate at maximum: 255.8 1/s
t1/tau and t2/tau at maximum: 0.2558, 2.5584
Maximum S/A: 0.6968
Curvature factor ab: 0.6546
Geometric mean time: 3.162 ms
Signal loss at geometric mean: 1.47 %
Trap depth: 0.60 eV
Capture cross-section: 2.0e-15 cm2
Electron mass ratio: 0.20
Relative permittivity: 9.5
Doping: 1.0e+16 cm^-3
Trap density: 2.0e+14 cm^-3
Built-in voltage, reverse bias: 1.0, 5.0 V
Peak temperature, simple model: 344.4 K
kT at peak: 0.02968 eV
Thermal speed at peak: 2.798e+07 cm/s
Band density at peak: 2.760e+18 cm^-3
d ln(tau)/dT at peak: -6.45 % per K
Depletion width under bias: 794 nm
Depletion width in pulse: 324 nm
Crossing distance lambda: 213 nm
Emptied region: 111 to 580 nm
Amplitude A/C, formula: 0.515 %
Amplitude A/C, Poisson: 0.517 %
Peak signal S/C: 0.359 %
Tau with A(T): 3.868 ms
Log shift by A(T), direct: -0.01035
Log shift by A(T), formula: -0.01035
Stretching exponent: 0.7
Tau at maximum, stretched: 3.679 ms
Tau, trap/doping 0.02: 3.921 ms
Tau, trap/doping 0.50: 4.337 ms
Largest field: 0.151 MV/cm
Rough breakdown field: 3.0 MV/cm
Field/breakdown field: 0.050
Field in emptied region: 0.041 to 0.130 MV/cm
Tunnelling rate factor: 1.50 to 2.67
Peak temperature with tunnelling: 334.5 K
Low-field tau at that peak: 7.53 ms
Coulomb lowering, largest field: 0.096 eV
Peak temperature if donor-like: 309.3 K
Low-field tau at that peak: 47.8 ms
Peak shift for 10 % larger mass: -1.47 K
Doping/band density: 0.00362
Capture time in neutral layer: 1.79 ns
```
